# Symmetry and Strength of the Four Bonding Pairs in Tetrameric Methyllithium

## Which lithium orbitals belong in the model?

Anyone who sets up a small valence model or an active space for $(\mathrm{CH_3Li})_4$ must decide which lithium orbitals to include. Four methyl donor orbitals and one inward hybrid per lithium make a compact set of eight. Symmetry shows that these eight can form four bonding orbitals, just enough for the eight electrons available. How much of the lowering of the filled orbital energies they reproduce is a separate question, and the answer differs between the two symmetries involved and depends strongly on the p character of the hybrids.

### Geometry and orbitals

The four lithium atoms form a regular tetrahedron, with one methyl group capping each face. The methyl groups are turned so that the whole molecule has $T_d$ symmetry. Let $\mathbf d_i$, $i=1,\dots,4$, be unit vectors from the centre to the lithium atoms:

$$
\mathbf d_1=\tfrac{1}{\sqrt3}(1,1,1),\quad
\mathbf d_2=\tfrac{1}{\sqrt3}(1,-1,-1),\quad
\mathbf d_3=\tfrac{1}{\sqrt3}(-1,1,-1),\quad
\mathbf d_4=\tfrac{1}{\sqrt3}(-1,-1,1). \tag{1}
$$

Then $\mathbf d_i\cdot\mathbf d_j=-1/3$ for $i\neq j$. Methyl $i$ lies along $-\mathbf d_i$, opposite lithium $i$ and adjacent to the other three. Its donor orbital $c_i$ is the lone pair of the methyl anion, directed towards the cluster. Lithium $i$ supplies

$$
l_i=\frac{s_i+\lambda p_i}{\sqrt{1+\lambda^2}}, \tag{2}
$$

where the positive lobe of $p_i$ points to the centre. Thus $\lambda=1$ is an inward sp hybrid, $\lambda=\sqrt3$ an inward sp$^3$ hybrid and $\lambda=-1$ an outward sp hybrid.

### Both sets span $A_1+T_2$

An operation $R$ of $T_d$ permutes the $\mathbf d_i$. Since $R(-\mathbf d_i)=-R\mathbf d_i$, it permutes the methyl groups in the same way as the lithium atoms. If $R$ leaves axis $i$ in place, it belongs to the local group $C_{3v}$ of that axis. Both $c_i$ and $l_i$ are unchanged by that local group, so neither acquires a sign. The character of either set is therefore the number of unmoved axes.

The identity leaves four axes. A threefold rotation leaves the one axis about which it turns. The $C_2$ and $S_4$ operations leave none. A mirror plane contains two lithium atoms and leaves two. Hence

$$
\chi=(4,1,0,0,2)\quad\text{for}\quad(E,\,8C_3,\,3C_2,\,6S_4,\,6\sigma_d). \tag{3}
$$

In the same order, $A_1$ has characters $(1,1,1,1,1)$ and $T_2$ has $(3,0,-1,-1,1)$. The number of times a representation $\Gamma$ occurs is $n_\Gamma=\frac1{24}\sum_R\chi_\Gamma(R)\chi(R)$, so

$$
n_{A_1}=\frac{4+8\cdot1+6\cdot2}{24}=1,\qquad
n_{T_2}=\frac{3\cdot4+6\cdot1\cdot2}{24}=1. \tag{4}
$$

Their dimensions, $1+3$, use up all four orbitals. Each set therefore spans $A_1+T_2$. The value of $\lambda$ did not enter: an outward hybrid has the same symmetry as an inward one.

The orbitals left out can be counted similarly. For the twelve lithium 2p orbitals, each unmoved atom contributes the trace of $R$ acting on a vector, which is the $T_2$ character. The product with (3) is $(12,0,0,0,2)$. With the characters $E=(2,-1,2,0,0)$ and $T_1=(3,0,-1,1,-1)$,

$$
n_{A_1}=\tfrac{12+12}{24}=1,\quad n_E=\tfrac{24}{24}=1,\quad
n_{T_1}=\tfrac{36-12}{24}=1,\quad n_{T_2}=\tfrac{36+12}{24}=2. \tag{5}
$$

These account for $1+2+3+6=12$ orbitals. Adding the 2s set gives $2A_1+E+T_1+3T_2$. The four-hybrid model thus keeps one of two lithium $A_1$ combinations, but only one of three $T_2$ sets.

### From symmetry to coupling

The normalised coefficient patterns, before overlap between neighbours is included, are

$$
\begin{aligned}
A_1:&\ \tfrac12(1,1,1,1),\\
T_2:&\ \tfrac12(1,1,-1,-1),\ \tfrac12(1,-1,1,-1),\ \tfrac12(1,-1,-1,1).
\end{aligned} \tag{6}
$$

The operations of $T_d$ produce every permutation of the four axes. Any symmetric one-electron quantity between $c_i$ and $l_j$ therefore has just two values: $f$ for the far pair $i=j$, and $n$ for a near pair $i\ne j$. Acting on a coefficient vector $v$, this matrix gives

$$
\sum_j M_{ij}v_j=f v_i+n\sum_{j\ne i}v_j=(f-n)v_i+n\sum_jv_j. \tag{7}
$$

For $A_1$ the last sum is $4v_i$; for $T_2$ it is zero. Hence

$$
M_{A_1}=f+3n,\qquad M_{T_2}=f-n. \tag{8}
$$

The near contacts add in $A_1$. In $T_2$ the far contact is subtracted from what a near contact provides, and the coupling vanishes if $f=n$, although the symmetries still match.

Now normalise the donor and lithium combinations of one symmetry, including their internal overlaps. Let their energies be $\varepsilon_C$ and $\varepsilon_L$, their Fock matrix element $H$ and their overlap $S$. The orbital energies $E$ satisfy

$$
(\varepsilon_C-E)(\varepsilon_L-E)-(H-ES)^2=0, \tag{9}
$$

once for $A_1$ and three times for $T_2$. To find the lowering $\delta$ of the donor level, put $E=\varepsilon_C-\delta$ and define

$$
\Delta=\varepsilon_L-\varepsilon_C>0,\qquad \kappa=H-\varepsilon_CS. \tag{10}
$$

Then $\varepsilon_C-E=\delta$, $\varepsilon_L-E=\Delta+\delta$ and $H-ES=\kappa+\delta S$. Equation (9) becomes $\delta(\Delta+\delta)=(\kappa+\delta S)^2$, or

$$
(1-S^2)\delta^2+(\Delta-2\kappa S)\delta-\kappa^2=0. \tag{11}
$$

For $|S|<1$ and $\kappa\ne0$, the product of the roots is negative, so there is one positive $\delta$: the donor level falls, whatever the sign of $\kappa$. If $\kappa=0$, the donor level stays where it was. For weak coupling,

$$
\delta\simeq\kappa^2/\Delta. \tag{12}
$$

The correct statement is therefore conditional. Equal symmetry allows one $a_1$ and three $t_2$ bonding orbitals, and they form, in the sense that the donor levels are lowered, if $\kappa$ is non-zero in both symmetries. Four lithium atoms and four methyl radicals bring one valence electron each to this set. Counting four methyl anion pairs and four Li$^+$ ions gives the same eight electrons. They fill the lower levels as $a_1^2t_2^6$: four electron pairs.

### A computed tetramer

The example is an isolated molecule treated by restricted Hartree–Fock theory in the 6-31G basis, with density fitting. The distances are round, assumed values: Li–Li 2.40 Å, Li–C 2.20 Å and C–H 1.10 Å. Of the two $T_d$ methyl conformers, the one with C–H bonds over adjacent lithium atoms is lower and is used here.

The donor orbitals come from separate methyl anions, and the lithium 2s and 2p orbitals from Li$^+$. The core and C–H bonding orbitals of the cluster are projected out of both. The cluster's converged Fock operator is held fixed in all comparisons below. For inward sp hybrids the normalised two-level data are:

| | $\varepsilon_C$ (eV) | $\varepsilon_L$ (eV) | $H$ (eV) | $S$ |
|---|---:|---:|---:|---:|
| $A_1$ | −10.345 | −1.266 | −8.447 | 0.661 |
| $T_2$ | −8.504 | 3.280 | 2.777 | −0.2448 |

In $A_1$,

$$
\kappa=-8.447+10.345(0.661)=-1.61\ \text{eV},\qquad \Delta=9.08\ \text{eV}. \tag{13}
$$

Equation (12) gives $\delta\simeq0.29$ eV, while the full equation (11) gives 0.23 eV. Most of the difference is due to the large overlap: with $S=0$ but the same $\kappa$ and $\Delta$, equation (11) would give 0.28 eV. In $T_2$,

$$
\kappa=2.777-8.504(0.2448)=0.70\ \text{eV},\qquad \Delta=11.78\ \text{eV}, \tag{14}
$$

and both equations give $\delta\approx0.04$ eV. All four bonding orbitals are present, but the three $t_2$ orbitals gain little from these hybrids.

### What the direction of the hybrid does

The raw overlaps, before projection, show (8) at work. For inward sp hybrids, $n=0.327$ and $f=0.262$. The $A_1$ sum is $0.262+3(0.327)=1.243$, whereas the $T_2$ difference is only $-0.065$. For a pure 2s orbital the difference is $-0.106$, so the s part of the normalised sp hybrid contributes $-0.106/\sqrt2=-0.075$. The inward p part must then contribute $+0.010$: it opposes the s part in the raw $T_2$ overlap.

The energy lowering depends on more than this overlap:

| Li orbital | $\delta_{A_1}$ (eV) | $\delta_{T_2}$ (eV) |
|---|---:|---:|
| 2s | 0.131 | 0.030 |
| inward sp | 0.229 | 0.040 |
| inward sp$^3$ | 0.246 | 0.008 |
| outward sp | 0.000 | 0.005 |

The outward hybrid has an allowed $A_1$ combination, yet lowers the donor level by nothing at the printed precision. Matching labels do not guarantee a bond.

The $T_2$ column rises and then falls as inward p character is added. To see why, use the unnormalised lithium combination $L=L_s+\lambda L_p$ and a normalised donor combination $C$. Its coupling is

$$
h(\lambda)=\langle C|F-\varepsilon_C|L\rangle=h_s+\lambda h_p
=h_s\left(1-\frac{\lambda}{\lambda^*}\right),\qquad
\lambda^*=-\frac{h_s}{h_p}. \tag{15}
$$

If $N=\langle L|L\rangle$, then $\kappa=h/\sqrt N$ and $\Delta=D/N$, where $D=\langle L|F-\varepsilon_C|L\rangle$. Equation (12) then becomes

$$
\delta_{T_2}\simeq\frac{h(\lambda)^2}{D(\lambda)},\qquad
D(\lambda)=D_0+D_1\lambda+D_2\lambda^2. \tag{16}
$$

The calculation gives $\lambda^*=62.9$, and the $T_2$ lowering does vanish there. This is almost a pure p orbital, far from any of the hybrids in the table. Between $\lambda=0$ and $\sqrt3$, $h$ changes by under 3%, so at leading order the variation of $\delta_{T_2}$ must come from $D=N\Delta$. The gap $\Delta$ stays between 11 and 15 eV over this range; it is the norm $N$ that changes greatly. It is 0.25 for pure 2s, falls to about 0.05 near $\lambda=0.55$, and reaches 0.96 at $\lambda=\sqrt3$. The reason is that the $T_2$ combinations of the 2s and inward p orbitals are largely the same function with opposite signs: after projection their normalised overlap is about $-0.88$. A moderate admixture cancels most of what they share. Because $h$ hardly changes, the small remainder has a larger coupling $\kappa=h/\sqrt N$ once it is normalised.

The shape of $D$ can be checked with the table. The values of $\delta_{T_2}$ at $\lambda=0,1,-1$, taken to four decimals (0.0295, 0.0398 and 0.0051 eV), give $D/h_s^2=33.9$, 24.3 and 202 eV$^{-1}$. A quadratic through these points has $D_0/h_s^2=33.9$, $D_1/h_s^2=-89$ and $D_2/h_s^2=79$ in the same unit. At $\lambda=\sqrt3$ it gives about 118 eV$^{-1}$, and (16) then predicts $0.946/118=0.008$ eV, as found. The quadratic also shows what the table steps over. Its minimum, about 8.8 eV$^{-1}$, lies at $\lambda\approx0.56$, where (16) predicts a lowering of 0.11 eV. Direct diagonalisation gives the same value, nearly three times that of the inward sp hybrid.

### How much the eight-orbital model leaves out

Because the other filled orbitals have been projected out, enlarging the orbital set can only move the lowest $A_1$ and $T_2$ levels down towards the full Hartree–Fock levels:

| Orbital set | $a_1$ (eV) | $t_2$ (eV) |
|---|---:|---:|
| donors | −10.345 | −8.504 |
| + four inward sp | −10.574 | −8.544 |
| + all Li 2s, 2p instead | −10.594 | −8.620 |
| full basis | −10.755 | −8.795 |

The four inward sp hybrids supply $0.229/0.410=56\%$ of the full $a_1$ lowering, but only $0.040/0.291=14\%$ of the $t_2$ lowering. All lithium 2s and 2p orbitals raise the latter share to 40%. Yet four hybrids with $\lambda\approx0.56$ already reach 37%, while still giving about half of the $a_1$ lowering. What the 2s and 2p orbitals cannot supply comes from the rest of the basis, which can change the shapes of both the donor and the lithium orbitals. These two effects cannot be cleanly separated, because functions on neighbouring atoms overlap: the methyl functions alone, with none on lithium, already give 95% of the full $a_1$ lowering and 93% of the $t_2$ lowering. The percentages therefore show how well a small orbital set reproduces the levels, not how much lithium contributes to the bonding. Within the small sets, adjusting the p character of the inward sp hybrids gains nearly as much $t_2$ lowering as adding all the remaining lithium 2s and 2p combinations, and those combinations add little more to the $t_2$ lowering once $\lambda$ is well chosen. Even with all of those functions, a model of the orbital energies needs further freedom in the orbital shapes.

The separation of $a_1$ and $t_2$ must not be read as the strength of Li–C covalency. It is already 1.84 eV with donors alone and becomes 1.96 eV in the full calculation. The donors also contain 98.2% of the full $a_1$ orbital and 98.6% of each $t_2$ orbital on average. These percentages are not shares of charge, because the donor and lithium orbitals overlap; the populations given below show how polar the pairs are. Nor are the orbital lowerings bond dissociation energies: they omit the changes in electrostatic and repulsion energy when the cluster is assembled.

### Delocalised pairs and face-centred pairs

The four filled orbitals can be recombined without changing the many-electron state. Let $\psi_0$ be the $a_1$ orbital and $\boldsymbol\psi=(\psi_x,\psi_y,\psi_z)$ the $t_2$ orbitals, with phases following (6). Define

$$
w_i=\tfrac12\psi_0+\tfrac{\sqrt3}{2}\,\mathbf d_i\cdot\boldsymbol\psi. \tag{17}
$$

Their overlaps are $\frac14+\frac34\mathbf d_i\cdot\mathbf d_j$, which is 1 for $i=j$ and 0 otherwise. The transformation is unitary, so the filled determinant changes at most by a phase. The same dot products give the Fock matrix elements:

$$
\varepsilon_0=\frac{\varepsilon_{a_1}+3\varepsilon_{t_2}}4=-9.29\ \text{eV},\qquad
t=\frac{\varepsilon_{a_1}-\varepsilon_{t_2}}4=-0.49\ \text{eV}, \tag{18}
$$

for $i=j$ and $i\ne j$ respectively. There is one such orbital for each capped face. "Four delocalised pairs" and "four face-centred pairs" are two descriptions of one Hartree–Fock state.

Each face-centred orbital lies mostly on its own methyl group: 85% by Mulliken analysis and 82% by Löwdin analysis. Löwdin analysis gives each adjacent lithium 5.5% and the opposite one 0.5%, which suits a four-centre picture of one carbon and three lithium atoms. Mulliken analysis gives 3.8% and 4.0%, and so does not distinguish them. The polarity is common to both schemes; the detailed sharing among lithium atoms is not.

### Real methyllithium and the limits of the labels

In solid methyllithium the tetramers are in contact, with Li–Li and Li–C distances of roughly 2.7 and 2.3 Å. The assumed Li–Li distance is thus shorter than in the solid by a few tenths of an ångström. At the assumed geometry the calculated outward force is 0.03 eV/Å on each lithium but 0.39 eV/Å on each methyl group, so this is not an equilibrium structure. Neighbouring tetramers, or ether molecules bound to lithium, can also use its outward orbitals. Their effect on the levels was not calculated, nor were those of electron correlation and a larger basis.

Methyl rotation also matters. Turning all four groups to the other $T_d$ conformer costs 0.022 eV per methyl, against a thermal energy of 0.026 eV at 298 K. If all four turn together in the same sense, the mirror planes and $S_4$ operations are lost at intermediate angles, but the rotations of group $T$ remain. The sets then span $A+T$, and the threefold degeneracy survives. Independent turning removes that protection, and $A_1$ and $T_2$ become approximate labels. The numerical output lists the remaining values for this example.

## Calculated quantities

```
Level: density-fitted RHF/6-31G, isolated (CH3Li)4
Li-Li, Li-C, C-H: 2.40, 2.20, 1.10 angstrom
Centre-Li, centre-C: 1.470, 2.199 angstrom
C-H tilt from outward axis; H-C-H angle: 68.0, 106.8 degrees
Lower methyl conformer: eclipsed
Total energy: -188.20381 hartree
Fitting error in CH3Li, total and HOMO: 0.00011, 0.00017 eV
Donor characters: E:4 C3:1 C2:0 S4:0 sd:2
Inward-hybrid characters: E:4 C3:1 C2:0 S4:0 sd:2
Donors span: A1 + T2
Inward hybrids span: A1 + T2
All Li 2s,2p orbitals span: 2A1 + E + T1 + 3T2
Four highest filled orbitals span: A1 + T2
Electrons in these four orbitals: 8
Inward sp centroid shift towards centre: 1.227 angstrom
Full RHF a1, t2 energies: -10.755, -8.795 eV
Highest filled level below these four: -13.871 eV
Lowest empty RHF level: 1.135 eV
Raw overlaps by Li orbital: near, far, A1, T2 (dimensionless)
  s: 0.2403, 0.1345, 0.8553, -0.1058
  inward sp: 0.3270, 0.2623, 1.2431, -0.0647
  inward sp3: 0.3125, 0.2720, 1.2095, -0.0405
  outward sp: 0.0128, -0.0721, -0.0336, -0.0849
Donor-level lowering by Li orbital: A1, T2 (eV)
  s: 0.1314, 0.0295
  inward sp: 0.2293, 0.0398
  inward sp3: 0.2457, 0.0080
  outward sp: 0.0000, 0.0051
T2 coupling zero at lambda: 62.8664 (dimensionless)
T2 lowering at that lambda: 0.000000 eV
Inward sp two-level data: eC, eL, H (eV), S (dimensionless)
  A1: -10.3450, -1.2664, -8.4471, 0.66067
  T2: -8.5043, 3.2801, 2.7770, -0.24476
Inward sp two-level roots: lower, upper (eV)
  A1: -10.5743, 9.7758
  T2: -8.5440, 4.4330
Lowest levels: donors, +4 inward sp, +all Li 2s2p, full RHF (eV)
  A1: -10.345, -10.574, -10.594, -10.755
  T2: -8.504, -8.544, -8.620, -8.795
Fraction of full a1, t2 orbitals captured (percent)
  donors: 98.21, 98.62
  +4 inward sp: 99.33, 98.75
  +all Li 2s2p: 99.49, 99.16
Equivalent-orbital energy, coupling: -9.285, -0.490 eV
Equivalent-orbital shares: own CH3, each near Li, far Li, other CH3 (%)
  Mulliken: 84.73, 3.81, 3.99, -0.14
  Lowdin: 82.08, 5.53, 0.50, 0.83
Concerted methyl-turning energy per CH3: 0.0219 eV
Thermal energy kT at 298.15 K: 0.0257 eV
Outward force on each Li, CH3: 0.031, 0.392 eV/angstrom
```
